**Apparent activation energy of a diffusivity that diverges from Arrhenius behaviour**

For $D=D_\infty\exp[-B/(T-T_0)]$, the apparent activation energy $E=-R\,d\ln D/d(1/T)$ equals $RB\,[T/(T-T_0)]^2$. Here $D$ is the acid diffusivity, $D_\infty$ its constant prefactor, $R$ the gas constant, $T$ the temperature, and $B$ and $T_0$ the parameters of the law. The program asserts that a high-precision numerical derivative agrees with this formula at four temperatures, and that the value at 383 K lies within 0.5 kJ/mol of 461 kJ/mol. It also tests the two-temperature energy, the curvature of the Arrhenius plot, the sensitivities to $T$ and $T_0$, and the frozen-structure energy of the Adam–Gibbs model. Numerical solutions of the diffusion equation test the diffusion length with and without wafer warm-up. For $B=1500$ K and $T_0=320$ K, the output gives 460.9 kJ/mol at 383 K, against 75.8 kJ/mol with the structure frozen. A hotplate that is 1 K too hot raises the diffusivity by 45 %, and warm-up with a 5 s time constant shortens the effective bake from 60 s to 39 s if the film's structure follows the temperature without delay above the glass transition.

## Check in Python

```python
# Result under test: for D(T) = D_inf * exp(-B/(T - T0)) the apparent activation
# energy E = -R d(ln D)/d(1/T) equals R*B*(T/(T - T0))**2, near 461 kJ/mol
# for B = 1500 K, T0 = 320 K, T = 383 K.
# Symbols: D diffusivity, D_inf its high-temperature prefactor, R gas constant,
# T temperature, T0 divergence temperature, Tg glass transition temperature.
import numpy as np
import mpmath as mp
from scipy.constants import R, N_A, e
from scipy.integrate import quad, solve_ivp

mp.mp.dps = 30
B, T0, T_bake = 1500.0, 320.0, 383.0        # K
T_glass = 370.0                             # K, rough model value
D_bake, t_bake = 1.0, 60.0                  # nm^2/s and s, rough model values
T_start, tau = 296.0, 5.0                   # K and s, wafer warm-up


def log_D(T, T_div=T0):
    """ln(D/D_inf), evaluated through the diffusivity itself."""
    return mp.log(mp.exp(-B / (mp.mpf(T) - T_div)))


def slope_energy(log_function, T):
    """Apparent energy in J/mol from its definition, by numerical derivative."""
    return float(-R * mp.diff(lambda x: log_function(1 / x), 1 / mp.mpf(T)))


def formula_energy(T, T_div=T0):
    return R * B * (T / (T - T_div))**2


def D_ratio(T, T_div=T0):
    """Diffusivity divided by that of the reference film at the bake."""
    return float(mp.exp(log_D(T, T_div) - log_D(T_bake)))


# Local energy: definition against formula
for T in (372.0, 383.0, 393.0, 430.0):
    assert abs(slope_energy(log_D, T) / formula_energy(T) - 1) < 1e-8
E = slope_energy(log_D, T_bake)
assert abs(E / 1000 - 461) < 0.5
E_no_T0 = R * B
E_exponent = -R * T_bake * float(log_D(T_bake))
assert abs(slope_energy(lambda T: log_D(T, 0.0), T_bake) / E_no_T0 - 1) < 1e-8

# Finite window: chord from two diffusivities, and a least-squares fit
T_low, T_high = 373.0, 393.0
E_chord = R * np.log(D_ratio(T_high) / D_ratio(T_low)) / (1/T_low - 1/T_high)
chord_formula = R * B * T_low * T_high / ((T_low - T0) * (T_high - T0))
assert abs(E_chord / chord_formula - 1) < 1e-9
E_low, E_high = slope_energy(log_D, T_low), slope_energy(log_D, T_high)
assert abs(E_chord / np.sqrt(E_low * E_high) - 1) < 1e-8
T_fit = np.linspace(T_low, T_high, 5)
E_fit = -R * np.polyfit(1/T_fit, [np.log(D_ratio(T)) for T in T_fit], 1)[0]

# Curvature and the tangent Arrhenius line
x_bake = 1 / mp.mpf(T_bake)
curvature = float(mp.diff(lambda x: log_D(1 / x), x_bake, 2))
curvature_formula = -2 * B * T0 / (1 - T0 / T_bake)**3
assert abs(curvature / curvature_formula - 1) < 1e-6


def tangent_ratio(T):
    return np.exp(E / R * (1/T_bake - 1/T))


over_low = tangent_ratio(T_low) / D_ratio(T_low)
over_high = tangent_ratio(T_high) / D_ratio(T_high)
assert over_low > 1 and over_high > 1
log10_A = np.log10(D_bake) + E / (R * T_bake) / np.log(10)
D_inf = D_bake * float(mp.exp(-log_D(T_bake)))

# Adam-Gibbs picture: entropy from an integrated excess heat capacity K/T
K_heat = 1.0
C_barrier = B * K_heat / T0


def entropy(T):
    return quad(lambda u: K_heat / u**2, T0, T, epsabs=0, epsrel=1e-12)[0]


for T in (375.0, 383.0, 400.0):
    assert abs(-C_barrier / (T * entropy(T)) / float(log_D(T)) - 1) < 1e-9
S_frozen = entropy(T_bake)
E_frozen = slope_energy(lambda T: -C_barrier / (T * S_frozen), T_bake)
assert abs(E_frozen / (R * B * T_bake / (T_bake - T0)) - 1) < 1e-8
E_structure = E - E_frozen

# Sensitivities by finite differences
h = 0.01
dlnD_dT = np.log(D_ratio(T_bake + h) / D_ratio(T_bake - h)) / (2 * h)
assert abs(dlnD_dT / (B / (T_bake - T0)**2) - 1) < 1e-5
dE_dT = (slope_energy(log_D, T_bake + h)
         - slope_energy(log_D, T_bake - h)) / (2 * h)
assert abs(dE_dT / (-2 * E * T0 / (T_bake * (T_bake - T0))) - 1) < 1e-5
dE_dT0 = (slope_energy(lambda T: log_D(T, T0 + h), T_bake)
          - slope_energy(lambda T: log_D(T, T0 - h), T_bake)) / (2 * h)
assert abs(dE_dT0 / (2 * E / (T_bake - T0)) - 1) < 1e-5

# Neglected: prefactor proportional to T
E_linear = slope_energy(lambda T: mp.log(T) + log_D(T), T_bake)
assert abs((E_linear - E) / (R * T_bake) - 1) < 1e-6

# Neglected: shift of T0, with Tg moving by the same amount
shift = 10.0
assert T_glass + shift < T_bake
E_soft = slope_energy(lambda T: log_D(T, T0 - shift), T_bake)
E_stiff = slope_energy(lambda T: log_D(T, T0 + shift), T_bake)
D_soft, D_stiff = D_ratio(T_bake, T0 - shift), D_ratio(T_bake, T0 + shift)

# Neglected: warm-up; diffusion below Tg is dropped and bounded
t_glass = tau * np.log((T_bake - T_start) / (T_bake - T_glass))


def warm_ratio(t):
    T = T_bake - (T_bake - T_start) * np.exp(-t / tau)
    return np.exp(B / (T_bake - T0) - B / (T - T0))


t_effective = quad(warm_ratio, t_glass, t_bake, epsabs=1e-10)[0]
t_bound = t_glass * D_ratio(T_glass)
length = np.sqrt(2 * D_bake * t_bake)
length_warm = np.sqrt(2 * D_bake * t_effective)

# Diffusion equation on a line of 1 nm cells with closed ends
position = np.arange(-100, 101, dtype=float)
start = (position == 0).astype(float)


def spread(ratio, t_first):
    def rate(t, c):
        flux = np.diff(c)
        return D_bake * ratio(t) * (np.append(flux, 0) - np.append(0, flux))
    run = solve_ivp(rate, (t_first, t_bake), start, rtol=1e-7, atol=1e-11,
                    max_step=0.5)
    assert run.success
    c = run.y[:, -1]
    return np.sqrt(np.sum(c * position**2) / np.sum(c)), c.max()


for ratio, t_first, expected in ((lambda t: 1.0, 0.0, length),
                                 (warm_ratio, t_glass, length_warm)):
    width, peak = spread(ratio, t_first)
    assert abs(width / expected - 1) < 1e-4
    # the cell size of 1 nm changes the peak height by 0.1 to 0.2 percent
    assert abs(peak * np.sqrt(2 * np.pi) * expected - 1) < 5e-3

print(f"B = {B:.0f} K, T0 = {T0:.0f} K, bake T = {T_bake:.0f} K")
print(f"Gas constant R = {R:.4f} J/(mol K)")
print(f"T - T0 = {T_bake - T0:.0f} K")
print(f"T/(T - T0) = {T_bake / (T_bake - T0):.4f}")
print(f"[T/(T - T0)]^2 = {(T_bake / (T_bake - T0))**2:.3f}")
print(f"Apparent energy E = {E/1000:.1f} kJ/mol")
print(f"E per particle = {E/(N_A*e):.2f} eV")
print(f"Wrong answer R*B = {E_no_T0/1000:.2f} kJ/mol")
print(f"Wrong answer R*T*B/(T-T0) = {E_exponent/1000:.1f} kJ/mol")
print(f"Local E at {T_low:.0f} K = {E_low/1000:.1f} kJ/mol")
print(f"Local E at {T_high:.0f} K = {E_high/1000:.1f} kJ/mol")
print(f"Chord E, {T_low:.0f} to {T_high:.0f} K = {E_chord/1000:.1f} kJ/mol")
print(f"Five-point fit E, same window = {E_fit/1000:.1f} kJ/mol")
print(f"Tangent line / true D at {T_low:.0f} K = {over_low:.2f}")
print(f"Tangent line / true D at {T_high:.0f} K = {over_high:.2f}")
print(f"log10(tangent prefactor in nm^2/s) = {log10_A:.1f}")
print(f"Prefactor D_inf of the law = {D_inf:.2e} nm^2/s")
print(f"E with frozen structure = {E_frozen/1000:.1f} kJ/mol")
print(f"Structural part of E = {E_structure/1000:.1f} kJ/mol")
print(f"E / E with frozen structure = {E/E_frozen:.2f}")
print(f"d ln D/dT = {dlnD_dT:.3f} 1/K")
print(f"dE/dT = {dE_dT/1000:.1f} kJ/mol per K")
print(f"dE/dT0 = {dE_dT0/1000:.1f} kJ/mol per K")
print(f"Model Tg = {T_glass:.0f} K, D at bake = {D_bake:.1f} nm^2/s")
print(f"Bake time = {t_bake:.0f} s")
print(f"Diffusion length sqrt(2Dt) = {length:.2f} nm")
for error in (0.1, 1.0):
    gain = D_ratio(T_bake + error)
    print(f"Bake {error:.1f} K too hot: D up {100*(gain-1):.1f} %, "
          f"length up {100*(np.sqrt(gain)-1):.1f} %")
print(f"Prefactor proportional to T adds {(E_linear-E)/1000:.2f} kJ/mol")
print(f"T0 lower by {shift:.0f} K: E = {E_soft/1000:.0f} kJ/mol, "
      f"D times {D_soft:.1f}")
print(f"T0 higher by {shift:.0f} K: E = {E_stiff/1000:.0f} kJ/mol, "
      f"D times {D_stiff:.4f}")
print(f"Warm-up from {T_start:.0f} K, time constant {tau:.0f} s")
print(f"Time to reach Tg = {t_glass:.1f} s")
print(f"D(Tg)/D(bake) = {D_ratio(T_glass):.5f}")
print(f"Effective bake time with warm-up = {t_effective:.1f} s")
print(f"Bound on time equivalent below Tg = {t_bound:.3f} s")
print(f"Diffusion length with warm-up = {length_warm:.2f} nm")
print("success")
```

Running it gives:

```
B = 1500 K, T0 = 320 K, bake T = 383 K
Gas constant R = 8.3145 J/(mol K)
T - T0 = 63 K
T/(T - T0) = 6.0794
[T/(T - T0)]^2 = 36.959
Apparent energy E = 460.9 kJ/mol
E per particle = 4.78 eV
Wrong answer R*B = 12.47 kJ/mol
Wrong answer R*T*B/(T-T0) = 75.8 kJ/mol
Local E at 373 K = 617.7 kJ/mol
Local E at 393 K = 361.5 kJ/mol
Chord E, 373 to 393 K = 472.5 kJ/mol
Five-point fit E, same window = 471.4 kJ/mol
Tangent line / true D at 373 K = 1.84
Tangent line / true D at 393 K = 1.52
log10(tangent prefactor in nm^2/s) = 62.9
Prefactor D_inf of the law = 2.19e+10 nm^2/s
E with frozen structure = 75.8 kJ/mol
Structural part of E = 385.1 kJ/mol
E / E with frozen structure = 6.08
d ln D/dT = 0.378 1/K
dE/dT = -12.2 kJ/mol per K
dE/dT0 = 14.6 kJ/mol per K
Model Tg = 370 K, D at bake = 1.0 nm^2/s
Bake time = 60 s
Diffusion length sqrt(2Dt) = 10.95 nm
Bake 0.1 K too hot: D up 3.8 %, length up 1.9 %
Bake 1.0 K too hot: D up 45.1 %, length up 20.4 %
Prefactor proportional to T adds 3.18 kJ/mol
T0 lower by 10 K: E = 343 kJ/mol, D times 26.1
T0 higher by 10 K: E = 651 kJ/mol, D times 0.0112
Warm-up from 296 K, time constant 5 s
Time to reach Tg = 9.5 s
D(Tg)/D(bake) = 0.00205
Effective bake time with warm-up = 39.4 s
Bound on time equivalent below Tg = 0.019 s
Diffusion length with warm-up = 8.88 nm
success
```
